# Raman shift of the singlet optical phonon in biaxially strained (001) silicon: verification in Python

```python
"""Raman shift of the singlet optical phonon in biaxially strained (001) silicon.

Result under test, to first order in the in-plane strain e:
    shift_singlet = (e / w0) * (q - p*C12/C11)
w0: unstrained angular frequency; p, q: phonon deformation constants (s^-2);
C11, C12: elastic constants; z: film normal, with a stress-free surface.
Ratios P = p/w0^2 and Q = q/w0^2 are dimensionless.
The formula is tested on a model diamond crystal whose energy is known, by
relaxing the strained film and diagonalising its force matrix. The model uses
the bond length and the Morse depth as units; the atomic mass cancels.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const

mp.mp.dps = 40
SIGNS = [(1, 1, 1), (1, -1, -1), (-1, 1, -1), (-1, -1, 1)]
MORSE_A = mp.mpf("2.7")    # Morse inverse range times bond length
ANGLE_K = mp.mpf("0.5")    # angle stiffness over Morse depth
STEP = mp.mpf("1e-8")      # step of the numerical derivatives of the energy
SMALL = mp.mpf("1e-6")     # strain used to take slopes


def cell_energy(strain, u=(0, 0, 0)):
    """Energy of the two-atom cell; u is the relative sublattice displacement."""
    root3 = mp.sqrt(3)
    bonds = [[(1 + strain[k]) * s[k] / root3 + u[k] for k in range(3)]
             for s in SIGNS]
    lengths = [mp.sqrt(sum(x * x for x in b)) for b in bonds]
    energy = sum((1 - mp.exp(-MORSE_A * (r - 1)))**2 for r in lengths)
    for i in range(4):
        for j in range(i):
            dot = sum(x * y for x, y in zip(bonds[i], bonds[j]))
            cosine = dot / (lengths[i] * lengths[j])
            # both atoms of the cell have the same set of bond angles
            energy += 2 * ANGLE_K * (cosine + mp.mpf(1) / 3)**2
    return energy


def second_derivatives(function):
    """3x3 matrix of second derivatives at the origin by central differences."""
    def at(i, si, j, sj):
        point = [mp.mpf(0)] * 3
        point[i] += si * STEP
        point[j] += sj * STEP
        return function(point)
    result = mp.matrix(3, 3)
    for i in range(3):
        for j in range(i + 1):
            value = (at(i, 1, j, 1) - at(i, 1, j, -1)
                     - at(i, -1, j, 1) + at(i, -1, j, -1)) / (4 * STEP**2)
            result[i, j] = value
            result[j, i] = value
    return result


def force_matrix(strain):
    return second_derivatives(lambda u: cell_energy(strain, u))


def relaxed_normal_strain(e):
    """Normal strain that minimises the energy at fixed in-plane strain e."""
    z = mp.mpf(0)
    for _ in range(10):
        up = cell_energy((e, e, z + STEP))
        mid = cell_energy((e, e, z))
        down = cell_energy((e, e, z - STEP))
        z -= ((up - down) / (2 * STEP)) / ((up - 2 * mid + down) / STEP**2)
    return z


def film_frequencies(e):
    """Singlet and doublet frequencies (unit mass) of the relaxed film."""
    strain = (e, e, relaxed_normal_strain(e))
    values, vectors = mp.eigsy(force_matrix(strain))
    k = max(range(3), key=lambda n: abs(vectors[2, n]))
    assert abs(abs(vectors[2, k]) - 1) < 1e-10      # polarised along z
    others = [values[n] for n in range(3) if n != k]
    assert abs(others[0] - others[1]) < 1e-12 * others[0]
    return mp.sqrt(values[k]), mp.sqrt(others[0])


# --- constants of the model crystal, each from its own definition
K0 = force_matrix((0, 0, 0))[0, 0]
plus = force_matrix((SMALL, 0, 0))
minus = force_matrix((-SMALL, 0, 0))
P_model = (plus[0, 0] - minus[0, 0]) / (2 * SMALL * K0)
Q_model = (plus[2, 2] - minus[2, 2]) / (2 * SMALL * K0)
stiff = second_derivatives(cell_energy)
ratio_model = stiff[0, 1] / stiff[0, 0]

# --- linear form of the force matrix for three unequal normal strains
mix = [SMALL, -2 * SMALL, SMALL / 2]
change = (force_matrix(mix) - force_matrix([-x for x in mix])) / (2 * K0)
for i in range(3):
    expected = P_model * mix[i] + Q_model * (sum(mix) - mix[i])
    assert abs(change[i, i] - expected) < 1e-8 * SMALL
    for j in range(i):
        assert abs(change[i, j]) < 1e-8 * SMALL

# --- free surface, and no static sublattice displacement
slope_z = (relaxed_normal_strain(SMALL)
           - relaxed_normal_strain(-SMALL)) / (2 * SMALL)
assert abs(slope_z + 2 * ratio_model) < 1e-8
e_big = mp.mpf("0.008")
big = (e_big, e_big, relaxed_normal_strain(e_big))
for k in range(3):
    u = [mp.mpf(0)] * 3
    u[k] = STEP
    force = (cell_energy(big, u) - cell_energy(big, [-x for x in u])) / (2 * STEP)
    assert abs(force) < 1e-20

# --- frequency slopes of the relaxed film against the derived formulas
w0_model = mp.sqrt(K0)
s_up, d_up = film_frequencies(SMALL)
s_dn, d_dn = film_frequencies(-SMALL)
singlet_direct = (s_up - s_dn) / (2 * SMALL * w0_model)
doublet_direct = (d_up - d_dn) / (2 * SMALL * w0_model)
singlet_formula = Q_model - P_model * ratio_model
doublet_formula = (P_model + Q_model - 2 * Q_model * ratio_model) / 2
assert abs(singlet_direct - singlet_formula) < 1e-8
assert abs(doublet_direct - doublet_formula) < 1e-8

# --- Grueneisen parameter from a uniform change of volume
w_up = mp.sqrt(force_matrix([SMALL] * 3)[0, 0])
w_dn = mp.sqrt(force_matrix([-SMALL] * 3)[0, 0])
gamma_direct = -mp.log(w_up / w_dn) / (3 * mp.log((1 + SMALL) / (1 - SMALL)))
gamma_formula = -(P_model + 2 * Q_model) / 6
assert abs(gamma_direct - gamma_formula) < 1e-8

# --- deviation from the straight line at the strain of the example
nonlinear = float((film_frequencies(e_big)[0] / w0_model - 1)
                  / (singlet_formula * e_big) - 1)


# --- selection rule from a bond polarisability that grows with bond length
def polarisability(u):
    total = np.zeros((3, 3))
    for s in SIGNS:
        b = (1 + np.array([float(x) for x in big])) * np.array(s) / np.sqrt(3) + u
        total += np.linalg.norm(b) * np.outer(b, b)
    return total


raman = []
for k in range(3):
    du = np.zeros(3)
    du[k] = 1e-5
    raman.append((polarisability(du) - polarisability(-du)) / 2e-5)
assert np.max(np.abs(raman[0][:2, :2])) < 1e-8
assert np.max(np.abs(raman[1][:2, :2])) < 1e-8
assert abs(raman[2][0, 1]) > 0.1
assert abs(raman[2][0, 0]) < 1e-8 and abs(raman[2][1, 1]) < 1e-8

# --- silicon example: rough constants; among published sets, these p and q
# --- lie at the end that gives a large shift
nu0, P, Q = 520.0, -1.85, -2.3          # cm^-1, dimensionless ratios
C11, C12 = 166.0, 64.0                  # GPa
e = 0.008                               # in-plane strain
to_omega = 2 * np.pi * const.c * 100    # rad/s per cm^-1
w0 = nu0 * to_omega
p, q = P * w0**2, Q * w0**2
ezz = -2 * C12 / C11 * e
modulus = C11 + C12 - 2 * C12**2 / C11
stress = modulus * e
b = (q - p * C12 / C11) / w0 / to_omega
shift = b * e
b_doublet = (p + q - 2 * q * C12 / C11) / (2 * w0) / to_omega
shift_doublet = b_doublet * e
volume_part = nu0 / 2 * (P + 2 * Q) * (2 * e + ezz) / 3
tetragonal_part = nu0 / 2 * 2 * (P - Q) * (ezz - e) / 3
assert abs(volume_part + tetragonal_part - shift) < 1e-10

# --- second road: impose the stress, invert the stiffness, keep the root
stiffness = np.full((3, 3), C12) + (C11 - C12) * np.eye(3)
compliance = np.linalg.inv(stiffness)
strain = compliance @ np.array([stress, stress, 0.0])
assert np.allclose(strain, [e, e, ezz], rtol=1e-10)
secular = np.diag([p * x + q * (strain.sum() - x) for x in strain])
levels = np.sqrt(w0**2 + np.diag(secular)) / to_omega - nu0
root_shift = levels[2]
root_error = root_shift - shift
assert abs(root_error / (-shift**2 / (2 * nu0)) - 1) < 0.03
assert abs(levels[0] - shift_doublet) < 1.1 * shift_doublet**2 / (2 * nu0)

# --- effects left out
heating, nu_per_K = 10.0, -0.022        # K, rough cm^-1 per K
thermal = heating * nu_per_K
thickness, lattice, branch_drop = 15.0, 0.543, 110.0   # nm, nm, rough cm^-1
confinement = -branch_drop * (lattice / (2 * thickness))**2
p_effect = abs(0.1 * P * C12 / C11 * nu0 * e)
q_effect = abs(0.1 * Q * nu0 * e)
stripe = compliance[:, 0] / compliance[0, 0] * e       # stress along x only
assert np.allclose(stripe[1:], -C12 / (C11 + C12) * e, rtol=1e-10)
stripe_shift = nu0 / 2 * (P * stripe[2] + Q * (stripe[0] + stripe[1]))

print("MODEL CRYSTAL (dimensionless)")
print(f"Morse range parameter a*d = {float(MORSE_A):.1f}")
print(f"angle stiffness / Morse depth = {float(ANGLE_K):.1f}")
print(f"p/w0^2 = {float(P_model):.5f}")
print(f"q/w0^2 = {float(Q_model):.5f}")
print(f"C12/C11 = {float(ratio_model):.5f}")
print(f"normal / in-plane strain, relaxed film = {float(slope_z):.5f}")
print(f"singlet slope, direct  = {float(singlet_direct):.8f}")
print(f"singlet slope, formula = {float(singlet_formula):.8f}")
print(f"doublet slope, direct  = {float(doublet_direct):.8f}")
print(f"doublet slope, formula = {float(doublet_formula):.8f}")
print(f"Grueneisen, direct  = {float(gamma_direct):.8f}")
print(f"Grueneisen, formula = {float(gamma_formula):.8f}")
print(f"singlet shift beyond linear at 0.8 % strain = {100*nonlinear:.2f} %")
print("SILICON EXAMPLE: inputs (rough values; published p and q vary)")
print(f"nu0 = {nu0:.0f} cm^-1; p/w0^2 = {P:.2f}; q/w0^2 = {Q:.2f}")
print(f"C11 = {C11:.0f} GPa; C12 = {C12:.0f} GPa")
print(f"in-plane strain = {100*e:.2f} %")
print("SILICON EXAMPLE: results")
print(f"w0 = {w0:.4e} rad/s")
print(f"p = {p:.3e} s^-2; q = {q:.3e} s^-2")
print(f"C12/C11 = {C12/C11:.4f}")
print(f"normal strain = {100*ezz:.3f} %")
print(f"biaxial modulus = {modulus:.1f} GPa")
print(f"in-plane stress = {stress:.3f} GPa")
print(f"(q - p*C12/C11)/w0^2 = {Q - P*C12/C11:.4f}")
print(f"singlet coefficient b = {b:.1f} cm^-1 per unit strain")
print(f"singlet shift = {shift:.3f} cm^-1")
print(f"singlet shift in angular frequency = {shift*to_omega:.3e} rad/s")
print(f"singlet line position = {nu0 + shift:.2f} cm^-1")
print(f"singlet shift per stress = {shift/stress:.3f} cm^-1/GPa")
print(f"volume part = {volume_part:.3f} cm^-1")
print(f"tetragonal part = {tetragonal_part:.3f} cm^-1")
print(f"Grueneisen parameter = {-(P + 2*Q)/6:.3f}")
print(f"doublet coefficient = {b_doublet:.1f} cm^-1 per unit strain")
print(f"doublet shift = {shift_doublet:.3f} cm^-1")
print("EFFECTS LEFT OUT")
print(f"singlet shift with full square root = {root_shift:.3f} cm^-1")
print(f"square-root correction = {root_error:.3f} cm^-1")
print(f"model-crystal nonlinearity times shift = {nonlinear*shift:.3f} cm^-1")
print(f"heating by {heating:.0f} K at {nu_per_K:.3f} cm^-1/K = {thermal:.2f} cm^-1")
print(f"false strain from that heating = {100*thermal/b:.3f} %")
print(f"film {thickness:.0f} nm, lattice constant {lattice:.3f} nm")
print(f"LO branch drop to zone edge (rough) = {branch_drop:.0f} cm^-1")
print(f"confinement shift = {confinement:.3f} cm^-1")
print(f"10 % change of p at fixed q moves the shift by {p_effect:.3f} cm^-1")
print(f"10 % change of q at fixed p moves the shift by {q_effect:.3f} cm^-1")
print(f"stripe relaxed sideways: e_yy = e_zz = {100*stripe[1]:.3f} %")
print(f"stripe relaxed sideways: z-mode shift = {stripe_shift:.3f} cm^-1")
print("PASS")
```

Output:

```
MODEL CRYSTAL (dimensionless)
Morse range parameter a*d = 2.7
angle stiffness / Morse depth = 0.5
p/w0^2 = -1.07155
q/w0^2 = -1.84216
C12/C11 = 0.36625
normal / in-plane strain, relaxed film = -0.73251
singlet slope, direct  = -1.44970726
singlet slope, formula = -1.44970726
doublet slope, direct  = -0.78215733
doublet slope, formula = -0.78215733
Grueneisen, direct  = 0.79264590
Grueneisen, formula = 0.79264590
singlet shift beyond linear at 0.8 % strain = -0.26 %
SILICON EXAMPLE: inputs (rough values; published p and q vary)
nu0 = 520 cm^-1; p/w0^2 = -1.85; q/w0^2 = -2.30
C11 = 166 GPa; C12 = 64 GPa
in-plane strain = 0.80 %
SILICON EXAMPLE: results
w0 = 9.7950e+13 rad/s
p = -1.775e+28 s^-2; q = -2.207e+28 s^-2
C12/C11 = 0.3855
normal strain = -0.617 %
biaxial modulus = 180.7 GPa
in-plane stress = 1.445 GPa
(q - p*C12/C11)/w0^2 = -1.5867
singlet coefficient b = -825.1 cm^-1 per unit strain
singlet shift = -6.601 cm^-1
singlet shift in angular frequency = -1.243e+12 rad/s
singlet line position = 513.40 cm^-1
singlet shift per stress = -4.567 cm^-1/GPa
volume part = -5.496 cm^-1
tetragonal part = -1.105 cm^-1
Grueneisen parameter = 1.075
doublet coefficient = -617.9 cm^-1 per unit strain
doublet shift = -4.943 cm^-1
EFFECTS LEFT OUT
singlet shift with full square root = -6.643 cm^-1
square-root correction = -0.042 cm^-1
model-crystal nonlinearity times shift = 0.017 cm^-1
heating by 10 K at -0.022 cm^-1/K = -0.22 cm^-1
false strain from that heating = 0.027 %
film 15 nm, lattice constant 0.543 nm
LO branch drop to zone edge (rough) = 110 cm^-1
confinement shift = -0.036 cm^-1
10 % change of p at fixed q moves the shift by 0.297 cm^-1
10 % change of q at fixed p moves the shift by 0.957 cm^-1
stripe relaxed sideways: e_yy = e_zz = -0.223 %
stripe relaxed sideways: z-mode shift = -2.382 cm^-1
PASS
```
